# Flat-band lever arm and the exponent of oxide-trap noise

## Problem

A silicon transistor has a gate oxide of thickness $t$. Traps in the oxide exchange single electrons with the channel by elastic tunnelling. They are distributed uniformly in depth $x$, measured from the channel interface, and uniformly in energy, with density $N$ per unit volume and energy. The time constant of a trap at depth $x$ is

$$\tau(x)=\tau_0e^{x/\lambda}.$$

If every trap shifted the flat-band voltage by the same amount, this distribution would give noise proportional to $1/f$. A trapped charge close to the gate, however, acts less on the channel than one at the channel interface.

1. Find the flat-band shift caused by one trapped electron at depth $x$.
2. Find the spectrum $S(f)$ of the flat-band voltage and its local exponent $\gamma=-d\ln S/d\ln f$. Express $\gamma$ through the depth $x_f$ probed at frequency $f$, defined by $\omega\tau(x_f)=1$ with $\omega=2\pi f$.
3. Evaluate the result for a 100 angstrom SiO$_2$ oxide, and decide whether the deviation from $\gamma=1$ could be seen in one device.

The algebra uses atomic units, $\hbar=m_e=e=4\pi\epsilon_0=1$. Spectra are one-sided, so the integral of $S$ over positive $f$ is the variance. The gate area is $A$ and the relative permittivity of the oxide is $\varepsilon$. Until the gate is considered explicitly, traps exchange electrons with the channel alone.

The example takes a barrier $\Phi=3.1$ eV, a tunnelling mass $m=0.42$ electron masses, $\tau_0=10^{-10}$ s, a temperature of 300 K, $N=10^{17}$ per eV per cm$^3$, $\varepsilon=3.9$ and a gate of 100 µm$^2$. These are rough typical values.

## First estimate by scaling

At frequency $f$ a trap contributes strongly when $\omega\tau\sim1$. Much faster traps spread their noise over a wide band, and much slower ones hardly switch within a period. Since $\tau$ changes by a factor $e$ over a depth $\lambda$, the active traps form a layer of thickness about $\lambda$ around

$$x_f=-\lambda\ln(\omega\tau_0).$$

The Lorentzian factor $4\tau/(1+\omega^2\tau^2)$, derived below, equals $2/\omega$ at $\omega\tau=1$. If the lever arm falls linearly from one at the channel to zero at the gate, the noise scales as

$$S\sim\frac{2\lambda}{\omega}\left(1-\frac{x_f}{t}\right)^2.$$

Lowering $\ln f$ by one moves the layer deeper by $\lambda$. The lever arm then loses a fraction $\lambda/(t-x_f)$, and its square loses about twice that. The noise therefore rises more slowly than $1/f$ towards low frequency, and the estimate is

$$\gamma\approx1-\frac{2\lambda}{t-x_f}.$$

It rests on replacing a smooth distribution of active traps by a thin layer. The full integral must show what this costs.

## Solution

### The lever arm

Averaging Poisson's equation over the gate area turns one trapped electron into a sheet of charge density $-1/A$ at depth $x$. Ask what change of gate voltage keeps the channel charge fixed. By Gauss's law the field between channel and trap is then unchanged. Beyond the trap the field changes by $4\pi/(\varepsilon A)$ in magnitude, and this extra field extends over the distance $t-x$ to the gate. Hence

$$|\delta V|=\frac{4\pi(t-x)}{\varepsilon A}=\frac{4\pi t}{\varepsilon A}\left(1-\frac{x}{t}\right).$$

The sign does not matter, because the noise contains $\delta V^2$. A charge at the gate produces no shift.

### The tunnelling length

Under a barrier of constant height $\Phi$ the channel wave function falls as $e^{-\kappa x}$ with $\kappa=\sqrt{2m\Phi}$. The tunnelling rate is proportional to the squared coupling, hence to $e^{-2\kappa x}$. Comparison with $1/\tau\propto e^{-x/\lambda}$ gives

$$\lambda=\frac{1}{2\sqrt{2m\Phi}}.$$

### Noise of one trap

Let $r$ be the tunnelling rate and $p(E)$ the Fermi occupation at the trap energy. An empty trap captures at rate $rp$ and a full one emits at rate $r(1-p)$. The mean occupation $\bar n$ obeys

$$\frac{d\bar n}{ds}=rp(1-\bar n)-r(1-p)\bar n=-r(\bar n-p).$$

The relaxation rate is $1/\tau=r$. It is taken as the same for all traps within a few $kT$ of the Fermi level, which requires channel states at all these energies. The last section returns to this assumption. A trap known to be full at $s=0$ is full at a later time $s$ with probability $p+(1-p)e^{-s/\tau}$. The correlation of the occupation fluctuations is therefore

$$C(s)=p\left[p+(1-p)e^{-s/\tau}\right]-p^2=p(1-p)e^{-s/\tau},$$

and its one-sided spectrum is

$$4\int_0^\infty C(s)\cos\omega s\,ds=4p(1-p)\frac{\tau}{1+\omega^2\tau^2}.$$

### Sum over traps

The traps are taken as independent, so their spectra add. There are $NA\,dx\,dE$ traps in a depth $dx$ and energy range $dE$. For the Fermi function $dp/dE=-p(1-p)/kT$, so that

$$\int p(1-p)\,dE=kT\int_0^1dp=kT.$$

Multiplying by $\delta V^2$ gives

$$S=\left(\frac{4\pi t}{\varepsilon}\right)^2\frac{kTN}{A}J,\qquad J=\int_0^t\left(1-\frac{x}{t}\right)^2\frac{4\tau}{1+\omega^2\tau^2}\,dx.$$

### The depth integral

Set $u=\ln\omega\tau=(x-x_f)/\lambda$ and $D=t-x_f$. Then $dx=\lambda\,du$, $t-x=D-\lambda u$, and

$$\frac{4\tau}{1+\omega^2\tau^2}=\frac4\omega\,\frac{e^u}{1+e^{2u}}=\frac2\omega\,\mathrm{sech}\,u.$$

The integral becomes

$$J=\frac{2\lambda}{\omega t^2}\int_{-x_f/\lambda}^{D/\lambda}(D-\lambda u)^2\,\mathrm{sech}\,u\,du.$$

When both $x_f$ and $D$ are many times $\lambda$, the limits may be moved to infinity. The moments needed follow from

$$I(a)=\int_{-\infty}^{\infty}e^{au}\,\mathrm{sech}\,u\,du,\qquad|a|<1.$$

Integrate $e^{az}/\cosh z$ around the strip $0<\mathrm{Im}\,z<\pi$. On the upper line the integrand is $-e^{i\pi a}$ times its value on the real axis, and that line is traversed backwards. The enclosed pole at $z=i\pi/2$ has residue $e^{i\pi a/2}/i$. Thus

$$I(a)\left(1+e^{i\pi a}\right)=2\pi e^{i\pi a/2},\qquad I(a)=\frac{\pi}{\cos(\pi a/2)}=\pi+\frac{\pi^3a^2}{8}+\dots$$

The coefficient of $a^0$ is the area of $\mathrm{sech}\,u$, equal to $\pi$. The coefficient of $a^2$ is half the second moment, which is therefore $\pi^3/4$. The first moment vanishes by symmetry. With $2/\omega=1/(\pi f)$,

$$J=\frac{\lambda}{f}\left[\left(\frac Dt\right)^2+\left(\frac{\pi\lambda}{2t}\right)^2\right].$$

The second term is the effect of the finite width of the active layer.

Moving the limits added two tails. With $a=\lambda/t$ and $\mathrm{sech}\,u\approx2e^{-|u|}$, the tail outside the channel interface contributes to the bracket

$$\frac{2e^{-x_f/\lambda}}{\pi}\int_0^\infty e^{-v}(1+av)^2dv=\frac2\pi e^{-x_f/\lambda}(1+2a+2a^2).$$

Beyond the gate the squared lever arm is $a^2v^2$, and the tail is $(4/\pi)a^2e^{-D/\lambda}$. Both are to be subtracted, and both are exponentially small in the regime assumed.

### The exponent

From the definition of $x_f$, $dx_f/d\ln f=-\lambda$, so $dD/d\ln f=+\lambda$. Apart from the tails,

$$\ln S=-\ln f+\ln\left(D^2+\frac{\pi^2\lambda^2}{4}\right)+\text{const},$$

$$\boxed{\gamma=1-\frac{2\lambda D}{D^2+\pi^2\lambda^2/4}}$$

For $D\gg\lambda$, expansion gives

$$\gamma=1-\frac{2\lambda}{t-x_f}+\frac{\pi^2}{2}\left(\frac{\lambda}{t-x_f}\right)^3+\dots$$

## Comparison of the estimate with the solution

The estimate has the correct leading exponent. It replaces the area $\pi$ under $\mathrm{sech}\,u$ by one, so its noise magnitude is too small by a factor of about $\pi$. This factor does not depend on frequency and drops out of the logarithmic slope. The slope also has no second-order term, because the active layer is symmetric in $u$ and its first moment vanishes.

For the example, the barrier is $3.1/27.211=0.1139$ hartree, and

$$\lambda=\frac{0.5292}{2\sqrt{2(0.42)(0.1139)}}=0.855\ \text{angstrom}.$$

At 1 Hz,

$$x_f=0.8553\ln\frac{1}{2\pi\times10^{-10}}=18.12\ \text{angstrom}=1.812\ \text{nm}.$$

The remaining distance to the gate is $D=81.88$ angstrom, and

$$\gamma\approx1-\frac{2(0.8553)}{81.88}=0.97911.$$

Numerical integration over the whole oxide gives 0.979113. The difference from the unrounded leading formula is $5.6\times10^{-6}$, as the cubic term predicts. These digits test the mathematics. The physical parameters do not justify them.

At 100 Hz and 10 kHz the probed depths are 14.18 and 10.24 angstrom, and the exponents are 0.9801 and 0.9809. The exponent drifts by less than 0.002 over four decades, so the spectrum looks like a power law. The product $fS$ nevertheless grows by a factor $(89.76/81.88)^2\approx1.20$ from 1 Hz to 10 kHz.

The magnitude at 1 Hz follows from three factors. One electron at the interface shifts the flat-band voltage by $4.640\times10^{-7}$ V. The number $n=kTN\lambda A$ is 22.11. The bracket is $0.8188^2+0.0134^2=0.6706$. Hence

$$S=(4.640\times10^{-7})^2(22.11)(0.6706)=3.19\times10^{-12}\ \text{V}^2/\text{Hz}.$$

The scaling estimate would give about $1.0\times10^{-12}$ V$^2$/Hz.

With a constant lever arm and all else unchanged, the numerical exponent returns to 1.000000, so the deviation comes from the lever arm. It is not a unique signature. If the trap density varies slowly with depth, the same thin-layer argument gives

$$\gamma\approx1-\frac{2\lambda}{D}+\lambda\frac{d\ln N}{dx}.$$

A density rising into the oxide as $e^{x/L}$ with $L=D/2=40.9$ angstrom cancels the deviation at 1 Hz. Integration with this profile gives 0.999994.

## Can one device show it?

The deviation is an average property of many traps, whereas a real gate holds a finite random set. Write $a_i=p_i(1-p_i)$ for trap $i$, and neglect the slow change of lever arm across the active layer. Then $\omega S\propto\sum a_i\,\mathrm{sech}\,u_i$. Since $du_i/d\ln\omega=1$, the random part of the exponent is

$$\delta\gamma=\frac{\sum a_i\,\mathrm{sech}\,u_i\tanh u_i}{\sum a_i\,\mathrm{sech}\,u_i}.$$

Traps are scattered independently with density $n$ per unit $u$ and per unit $E/kT$. The mean denominator is $n\pi$. For independent random points the variance of the numerator is the integral of its squared summand. Changing variables to $p$ and to $y=\tanh u$ gives

$$n\int_0^1p(1-p)\,dp\int_{-1}^{1}y^2\,dy=n\,\frac16\,\frac23=\frac n9.$$

For $n\gg1$ the denominator may be replaced by its mean, so the standard deviation between devices is

$$\sigma_\gamma=\frac{\sqrt n/3}{n\pi}=\frac{1}{3\pi\sqrt n}.$$

With $n=22.11$ this is 0.0226. Random sampling of 1500 model devices gives 0.0232. The deviation sought is 0.0209, so the local exponent of one gate of this size, taken at a single frequency, cannot establish it. Averaging this local exponent over 117 nominally identical devices would bring the statistical error of the mean down to 10% of the deviation, if trap placement were the only source of error.

A slope taken over a wide band does better. The expected change of $\ln(fS)$ grows with the width of the band, while the scatter of the difference between its two ends stops growing once the ends draw on separate traps. By the same rule the variance of $\sum a_i\,\mathrm{sech}\,u_i$ is

$$n\int_0^1p(1-p)\,dp\int_{-\infty}^{\infty}\mathrm{sech}^2u\,du=n\,\frac16\,2=\frac n3.$$

Dividing its square root by the mean $n\pi$ shows that $\ln S$ at one frequency scatters between devices by $1/(\pi\sqrt{3n})=0.039$. The noise at 1 Hz and at 10 kHz comes from separate traps, so the change of $\ln(fS)$ between them scatters by $0.039\sqrt2=0.055$. The expected change is $2\ln(89.76/81.88)=0.184$, about three times as large. Within this model one device can therefore show the deviation over four decades, provided that the spectrum is measured accurately enough and the mean trap density is known to be uniform in depth. The margin is smaller if the channel lacks states in part of the thermal window, and exchange with the gate can then even reverse the deviation, as the last section shows. The test also needs the probed depth to stay many $\lambda$ inside the oxide over the whole band, which thermally activated capture can spoil.

## Where the formula fails: exchange with the gate

Traps near the gate have a small lever arm, but they can exchange electrons with the gate quickly. Suppose that both interfaces have the same $N$, $\tau_0$ and $\lambda$, that both electrodes offer states at all trap energies that matter, and that gate and channel share one Fermi level. The last condition means that no voltage is applied between them, so this is a limiting case and not a transistor under gate bias. The two tunnelling rates add:

$$\frac1\tau=\frac1{\tau_0}\left[e^{-x/\lambda}+e^{-(t-x)/\lambda}\right].$$

While $x_f$ is several $\lambda$ short of mid-oxide, there are two separate active layers. The second lies at distance $x_f$ from the gate and has lever arm $\theta=x_f/t$. Neglecting the layer widths,

$$S\propto\frac1f\left[(1-\theta)^2+\theta^2\right].$$

Since $d\theta/d\ln f=-\lambda/t$,

$$\gamma\approx1-\frac{2\lambda}{t}\,\frac{1-2\theta}{(1-\theta)^2+\theta^2}.$$

For the 100 angstrom oxide at 1 Hz, $\theta=0.181$ and the exponent is 0.9845. The gate side removes about a quarter of the deviation.

In a 40 angstrom oxide at 100 Hz, exchange with the channel alone gives 0.934 and exchange with both electrodes gives 0.977. The deviation falls to about a third. At 1 Hz the corresponding values are 0.922 and 0.945, a much weaker recovery. The probed depth is now close to mid-oxide, where the time constant reaches its maximum

$$\tau_m=\frac{\tau_0}{2}e^{t/2\lambda}=0.715\ \text{s}.$$

No slower traps exist, and the spectrum begins to flatten. This effect can be isolated with a constant lever arm. Let $y$ be the distance from mid-oxide, so that $1/\tau=\cosh(y/\lambda)/\tau_m$. With $z=\sinh(y/\lambda)$ and distant limits,

$$\int\frac{4\tau}{1+\omega^2\tau^2}dy=4\lambda\tau_m\int_{-\infty}^{\infty}\frac{dz}{1+z^2+\omega^2\tau_m^2}=\frac{4\pi\lambda\tau_m}{\sqrt{1+\omega^2\tau_m^2}}.$$

The exponent of this spectrum is

$$\gamma=\frac{\omega^2\tau_m^2}{1+\omega^2\tau_m^2}.$$

At 1 Hz, $\omega\tau_m=4.49$ and $\gamma=0.953$. Flattening alone thus accounts for a deviation of 0.047, out of 0.055 with the actual lever arm. The formula $1-2\lambda/D$ describes neither part of this behaviour.

The 40 angstrom values with gate exchange hold only without gate bias. Under bias, a trap whose energy lies between the two Fermi levels can fill from one electrode and empty into the other. Such traps fluctuate most near mid-oxide, where the two rates are similar, and their added slow noise can raise the exponent above one.

## The model beside a real transistor

The example lies in the regime of silicon analogue transistors with thick oxides. Measured exponents of such devices scatter around one, very roughly between 0.8 and 1.2, so a lever-arm deviation of 0.02 is small beside the usual spread. The effects below are sized for the 100 angstrom oxide at 1 Hz, each added separately to the channel-only model.

Elastic tunnelling needs a channel state at the trap energy, and the channel has none just below its lowest subband edge $E_0$. The energy integral then starts at $E_0$ and gives $kTP$ instead of $kT$, with $P=p(E_0)$. If all electrons are in the lowest silicon subband, with two valleys of mass 0.19, its density of states times $kT$ is $4.1\times10^{12}$ per cm$^2$. A channel with $n_s$ electrons per area has $P=1-e^{-n_s/(4.1\times10^{12}\,\mathrm{cm}^{-2})}$. An overdrive of 0.1 V gives $P\approx0.05$, and 1 V gives $P\approx0.4$. These are upper estimates: at 300 K higher subbands also hold electrons, which lowers $P$ at the same $n_s$. A rough triangular-well estimate with both valley ladders gives about 0.01 to 0.02 at 0.1 V and 0.2 to 0.26 at 1 V, depending on the depletion charge.

The channel-only noise falls by the factor $P$, but its exponent is unchanged. The scatter between devices grows by $\sqrt{3-2P}$, because $\int_0^Pp(1-p)\,dp=P^2/2-P^3/3$ replaces $1/6$ while the mean falls by $P$. At 0.1 V the change over four decades expected from the channel alone is then only about twice the scatter.

Exchange with the gate matters more when $P$ is small. If the gate keeps its full set of states, $S\propto[P(1-\theta)^2+\theta^2]/f$ with $\theta=x_f/t$ as before, and

$$\gamma\approx1-\frac{2\lambda}{t}\,\frac{P(1-\theta)-\theta}{P(1-\theta)^2+\theta^2}.$$

At 1 Hz this gives about 0.99 for $P=0.4$ and 1.04 for $P=0.05$. The deviation changes sign at $P=\theta/(1-\theta)=0.22$. Below that value the gate side decides the slope: its active layer moves away from the gate as the frequency falls, so its lever arm grows.

The value 0.9845 found above for exchange with both electrodes takes $P=1$. In this estimate even $P=0.9$ needs an overdrive of about 4.4 V. The channel-only exponents below do not depend on $P$.

The assumption most clearly broken is elastic tunnelling, since capture in SiO$_2$ generally involves lattice relaxation. If capture needs a single activation energy of 0.3 eV, $\tau_0$ grows by $e^{0.3/kT}$. The probed depth shrinks by $0.8553(0.3/0.02585)=9.9$ angstrom, to 8.2 angstrom. The exponent moves only from 0.9791 to 0.9814, but the inferred depth is more than halved. At this frequency a depth read with an elastic $\tau_0$ is therefore much less secure than the exponent. At higher frequency the active layer reaches the interface and the formula for $\gamma$ fails. The probed depth is 2.3 angstrom at 1 kHz and 0.3 angstrom at 10 kHz, the exponent there is 1.03 and 1.48, and $\ln(fS)$ falls by 0.34 from 1 Hz to 10 kHz instead of rising by 0.184. A spread of activation energies would also mix different depths at one frequency, which this estimate leaves out.

An oxide field $\mathcal E$ that draws electrons towards the gate lowers the barrier to $\Phi-\mathcal Ex$. The local tunnelling length becomes $\lambda_x=\lambda\sqrt{\Phi/(\Phi-\mathcal Ex)}$, and the active layer has this width. Thus $S\propto\lambda_x(1-x/t)^2/f$ at the probed depth, and with $dx_f/d\ln f=-\lambda_x$,

$$\gamma\approx1-\frac{2\lambda_x}{t-x_f}+\frac{\lambda_x\mathcal E}{2(\Phi-\mathcal Ex_f)}.$$

For 0.6 MV/cm the exponent is 0.9796, a change of less than 0.001.

A trapped charge can also scatter carriers. Suppose that it changes the inverse mobility by $\alpha$ times the trapped charge per area. In the linear regime the current is proportional to $\mu C_{ox}V_{ov}$, where $\mu$ is the mobility, $C_{ox}$ the oxide capacitance per area and $V_{ov}$ the gate overdrive. A trapped charge $q$ per area at the interface shifts the overdrive by $q/C_{ox}$ and so changes the current by a fraction $q/(C_{ox}V_{ov})$ in magnitude. Through the mobility it changes the current by a fraction $\alpha\mu q$. The amplitude of the mobility effect, relative to a charge shift at the interface, is the ratio of the two, $\alpha\mu C_{ox}V_{ov}$. Rough values of $10^4$ V s/C, 300 cm$^2$/Vs and 0.1 V give 0.104. With an assumed decay length of 20 angstrom in depth, the exponent is 0.976 if this amplitude adds to the lever arm and 0.983 if it subtracts. At fixed $\alpha$ and $\mu$ the amplitude grows in proportion to the overdrive. At 1 V it is 1.04, and the exponent is 0.957 if it adds and 1.047 if it subtracts, so the deviation is doubled or reversed. In a real channel, screening by the carriers changes $\alpha$ as well.

At 1 Hz, with gate exchange taken at $P=1$ and the mobility effect taken at 0.1 V, these shifts are between 2% and 26% of the lever-arm deviation, with gate exchange the largest. These two conditions do not hold together: $P$ near one needs an overdrive of several volts, where the mobility effect at fixed $\alpha$ and $\mu$ exceeds the lever-arm deviation. A deviation of 0.02 is the size of the lever-arm contribution for a trap density uniform in depth, not a prediction of the measured exponent. At ordinary overdrives $P$ is well below one, and elastic exchange with the gate can then shrink the deviation or reverse its sign. A density that varies with depth can change it much more, or cancel it, as shown above. The numerical output lists the inputs and the exponents for a channel with its full set of states.

## Calculated quantities

```
oxide thickness: 100 angstrom
barrier: 3.1 eV; tunnelling mass: 0.42 m_e
tau0: 1.0e-10 s; temperature: 300 K
thermal energy kT: 0.02585 eV
trap density: 1.0e+17 per eV per cm^3
gate area: 1.0e+10 angstrom^2 = 100 um^2
relative permittivity of oxide: 3.9
decay length lambda: 0.8553 angstrom
f = 1 Hz: probed depth 18.122 angstrom
  exponent: formula 0.979107, quadrature 0.979113
f = 100 Hz: probed depth 14.184 angstrom
  exponent: formula 0.980066, quadrature 0.980071
f = 10000 Hz: probed depth 10.245 angstrom
  exponent: formula 0.980941, quadrature 0.980950
probed depth at 1 Hz: 1.8122 nm
distance D to gate at 1 Hz: 81.878 angstrom
lever arm at 1 Hz: 0.8188
quadrature minus leading formula, 1 Hz: 5.62e-06
exponent with constant lever arm: 1.000000
cancelling density e-fold length: 40.94 angstrom
exponent with that density profile: 0.999994
shift by one charge at interface: 4.640e-07 V
flat-band noise at 1 Hz: 3.192e-12 V^2/Hz
Neglected effects, at 1 Hz unless another frequency is given
gate exchange, 100 angstrom: exponent 0.98450
40 angstrom oxide, 1 Hz: leading formula 0.92181
  channel only 0.92210, with gate 0.94498
40 angstrom oxide, 100 Hz: leading formula 0.93374
  channel only 0.93392, with gate 0.97716
40 angstrom, longest time constant: 0.715 s
  constant lever arm with gate, 1 Hz: 0.95276
oxide field: 0.6 MV/cm
  probed depth 18.285 angstrom, exponent 0.97956
mobility inputs: scattering 1e+04 V s/C,
  mobility 300 cm^2/Vs, overdrive 0.1 V,
  decay 20 angstrom; amplitude 0.1036
  exponent: same sign 0.97596, opposite 0.98261
capture activation energy: 0.3 eV
  probed depth 8.197 angstrom, exponent 0.98142
trap number n = kT*N*lambda*A: 22.11
device scatter of exponent: formula 0.02256
  sampled 0.02319 over 1500 devices
devices for mean error of 10% of deviation: 117
```
